# Event-driven heat conduction in an alternating-mass hard-point gas: verification in Python

```python
"""Event-driven hard-point gas with alternating masses between two walls.

Result under test: a heap of predicted collision times, from which superseded
entries are discarded, reproduces the true trajectory; the energy passed in
collisions then gives the heat current J as a function of length L, and
K = J L / (T_hot - T_cold) grows with L more slowly than ballistically.

Reduced units: k_B = 1, light mass = 1, mean spacing = 1, temperature unit = 1.
Pair j joins body j and body j+1; bodies 0 and n+1 are the immobile walls.
ledger[j] is the energy passed from left to right across pair j.
"""
import heapq
import math
import random
import numpy as np

INF = math.inf


class HardPointGas:
    def __init__(self, masses, positions, velocities, length,
                 wall_temps=None, seed=0, discard_stale=True):
        self.n = len(masses)
        self.m = [0.0] + [float(q) for q in masses] + [0.0]
        self.x = [0.0] + [float(q) for q in positions] + [float(length)]
        self.v = [0.0] + [float(q) for q in velocities] + [0.0]
        self.clock = [0.0] * (self.n + 2)
        self.wall_temps = wall_temps          # None means mirror walls
        self.uniform = random.Random(seed).random
        self.discard_stale = discard_stale
        self.ledger = [0.0] * (self.n + 1)
        self.hits = 0
        self.stale = 0
        self.worst_miss = 0.0                 # separation at a "collision"
        self.due = [INF] * (self.n + 1)
        self.heap = []
        for j in range(self.n + 1):
            closing = self.v[j] - self.v[j + 1]
            if closing > 0.0:
                self.due[j] = (self.x[j + 1] - self.x[j]) / closing
                self.heap.append((self.due[j], j))
        heapq.heapify(self.heap)

    def wall_velocity(self, side, mass, old):
        """Velocity after a wall hit; side 0 is left, side 1 is right."""
        if self.wall_temps is None:
            return -old
        temp = self.wall_temps[side]
        speed = math.sqrt(-2.0 * temp * math.log(1.0 - self.uniform()) / mass)
        return speed if side == 0 else -speed

    def advance(self, t_end, max_hits=10**12):
        n, m, x, v, clock = self.n, self.m, self.x, self.v, self.clock
        heap, due, ledger = self.heap, self.due, self.ledger
        pop, push = heapq.heappop, heapq.heappush
        discard = self.discard_stale
        hits, stale, worst = self.hits, self.stale, self.worst_miss
        while heap and heap[0][0] <= t_end and hits < max_hits:
            t, j = pop(heap)
            if discard and t != due[j]:
                stale += 1
                continue
            due[j] = INF
            hits += 1
            b = j + 1
            va, vb = v[j], v[b]
            xa = x[j] + va * (t - clock[j])
            xb = x[b] + vb * (t - clock[b])
            miss = abs(xb - xa)
            if miss > worst:
                worst = miss
            if 0 < j < n:
                ma, mb = m[j], m[b]
                total = ma + mb
                centre = (ma * va + mb * vb) / total
                ledger[j] += 2.0 * ma * mb / total * (va - vb) * centre
                va = 2.0 * centre - va
                vb = 2.0 * centre - vb
            elif j == 0:
                new = self.wall_velocity(0, m[1], vb)
                ledger[0] += 0.5 * m[1] * (new * new - vb * vb)
                vb = new
            else:
                new = self.wall_velocity(1, m[n], va)
                ledger[n] += 0.5 * m[n] * (va * va - new * new)
                va = new
                xa = xb
            v[j], v[b] = va, vb
            x[j] = x[b] = xa
            clock[j] = clock[b] = t
            if j > 0:                         # new prediction on the left
                k = j - 1
                closing = v[k] - va
                if closing > 0.0:
                    gap = xa - x[k] - v[k] * (t - clock[k])
                    when = t + gap / closing if gap > 0.0 else t
                    due[k] = when
                    push(heap, (when, k))
                else:
                    due[k] = INF
            if j < n:                         # new prediction on the right
                k = b + 1
                closing = vb - v[k]
                if closing > 0.0:
                    gap = x[k] + v[k] * (t - clock[k]) - xa
                    when = t + gap / closing if gap > 0.0 else t
                    due[b] = when
                    push(heap, (when, b))
                else:
                    due[b] = INF
        self.hits, self.stale, self.worst_miss = hits, stale, worst

    def positions(self, t):
        return np.array([self.x[i] + self.v[i] * (t - self.clock[i])
                         for i in range(1, self.n + 1)])

    def energies(self):
        return np.array([0.5 * self.m[i] * self.v[i] ** 2
                         for i in range(1, self.n + 1)])


def random_start(count, mass_pair, t_left, t_right, seed):
    """Linear temperature in the index, gaps proportional to temperature."""
    rng = random.Random(seed)
    masses = [mass_pair[i % 2] for i in range(count)]
    temps = [t_left + (t_right - t_left) * (i + 0.5) / (count + 1)
             for i in range(count + 1)]
    gaps = np.array([rng.expovariate(1.0) * temp for temp in temps])
    places = np.cumsum(gaps)[:-1] * count / gaps.sum()
    speeds = [rng.gauss(0.0, math.sqrt(temps[i] / masses[i]))
              for i in range(count)]
    return masses, places, speeds


def full_scan(masses, places, speeds, length, t_end):
    """Reference: move everybody to the earliest collision of all pairs."""
    m = np.array(masses, float)
    x = np.concatenate(([0.0], places, [length]))
    v = np.concatenate(([0.0], speeds, [0.0]))
    now, count = 0.0, 0
    while True:
        closing = v[:-1] - v[1:]
        wait = np.full(len(closing), INF)
        ok = closing > 0
        wait[ok] = np.maximum(np.diff(x)[ok], 0.0) / closing[ok]
        j = int(np.argmin(wait))
        if now + wait[j] > t_end:
            return (x + v * (t_end - now))[1:-1], count
        x = x + v * wait[j]
        now += wait[j]
        count += 1
        if j == 0:
            v[1] = -v[1]
        elif j == len(m):
            v[j] = -v[j]
        else:
            p, q, u, w = m[j - 1], m[j], v[j], v[j + 1]
            v[j] = ((p - q) * u + 2 * q * w) / (p + q)
            v[j + 1] = ((q - p) * w + 2 * p * u) / (p + q)


def mean_error(values):
    values = np.asarray(values)
    return values.mean(), values.std(ddof=1) / math.sqrt(len(values))


def measure(count, mass_pair, t_left, t_right, duration, seed,
            blocks=20, samples=200):
    start = random_start(count, mass_pair, t_left, t_right, seed)
    gas = HardPointGas(*start, count, (t_left, t_right), seed + 1)
    before = gas.energies()
    now = 0.15 * duration                     # warm-up, not measured
    gas.advance(now)
    wall_start = gas.ledger[0], gas.ledger[-1]
    step = duration / (blocks * samples)
    currents, rates, first, last = [], [], [], []
    for _ in range(blocks):
        passed, hits = sum(gas.ledger), gas.hits
        hot = cold = 0.0
        for _ in range(samples):
            now += step
            gas.advance(now)
            hot += gas.m[1] * gas.v[1] ** 2
            cold += gas.m[count] * gas.v[count] ** 2
        span = step * samples
        currents.append((sum(gas.ledger) - passed) / ((count + 1) * span))
        rates.append((gas.hits - hits) / span)
        first.append(hot / samples)
        last.append(cold / samples)
    ledger = np.array(gas.ledger)
    imbalance = ledger[:-1] - ledger[1:] - (gas.energies() - before)
    assert np.max(np.abs(imbalance)) < 1e-7   # rounding of many additions
    assert gas.worst_miss < 1e-8              # rounding of long times
    return dict(J=mean_error(currents), rate=mean_error(rates),
                first=mean_error(first), last=mean_error(last),
                imbalance=np.max(np.abs(imbalance)), miss=gas.worst_miss,
                hits=gas.hits, stale=gas.stale / (gas.stale + gas.hits),
                heap=len(gas.heap),
                heat_in=(gas.ledger[0] - wall_start[0]) / duration,
                heat_out=(gas.ledger[-1] - wall_start[1]) / duration)


LIGHT, HEAVY = 1.0, 3.0
T_HOT, T_COLD = 2.0, 0.5
print("All numbers in reduced units (k_B = light mass = spacing = 1)")
print(f"masses {LIGHT:g}, {HEAVY:g}; wall temperatures {T_HOT:g}, {T_COLD:g}")

# Three particles: one collision supersedes a neighbour's prediction.
tiny = HardPointGas([LIGHT, HEAVY, LIGHT], [1.0, 2.5, 3.5],
                    [2.0, -1.0, -2.0], 4.0)
old_due = list(tiny.due)
print("3-particle demo: x = 1, 2.5, 3.5; v = 2, -1, -2; box length 4")
print(f"  due times before: pair 1-2 {old_due[1]:.3f}, "
      f"pair 2-3 {old_due[2]:.3f}")
tiny.advance(0.6)
print(f"  after first hit: v1 {tiny.v[1]:.3f}, v2 {tiny.v[2]:.3f}, "
      f"energy passed right {tiny.ledger[1]:.3f}")
print(f"  new due times: wall-1 {tiny.due[0]:.3f}, "
      f"pair 2-3 {tiny.due[2]:.3f}")
assert (old_due[2], 2) in tiny.heap and tiny.due[2] < old_due[2]

# Heap against a full scan, alternating masses, mirror walls.
T_CHECK = 300.0
start = random_start(12, (LIGHT, HEAVY), 1.0, 1.0, 5)
gas = HardPointGas(*start, 12.0)
energy0 = gas.energies().sum()
gas.advance(T_CHECK)
scan_places, scan_hits = full_scan(*start, 12.0, T_CHECK)
scan_gap = np.max(np.abs(gas.positions(T_CHECK) - scan_places))
drift = abs(gas.energies().sum() / energy0 - 1.0)
assert gas.hits == scan_hits and scan_gap < 1e-7 and drift < 1e-11
print(f"heap vs full scan, 12 particles, time {T_CHECK:g}: {gas.hits} hits, "
      f"max position difference {scan_gap:.1e}")
print(f"  relative energy drift {drift:.1e}, "
      f"largest separation at a hit {gas.worst_miss:.1e}")

# The same gas with stale events executed.
bad = HardPointGas(*start, 12.0, discard_stale=False)
bad.advance(T_CHECK, max_hits=1000)
bad_drift = abs(bad.energies().sum() / energy0 - 1.0)
assert bad_drift < 1e-11 and bad.worst_miss > 0.1
print(f"stale events executed, {bad.hits} hits: energy drift {bad_drift:.1e}, "
      f"largest separation {bad.worst_miss:.2f}")

# Equal masses: exact folded free flight, sorted.
start = random_start(12, (1.0, 1.0), 1.0, 1.0, 6)
gas = HardPointGas(*start, 12.0)
gas.advance(T_CHECK)
free = np.mod(np.array(start[1]) + np.array(start[2]) * T_CHECK, 24.0)
exact = np.sort(np.where(free > 12.0, 24.0 - free, free))
fold_gap = np.max(np.abs(gas.positions(T_CHECK) - exact))
assert fold_gap < 1e-7
print(f"equal masses vs folded free flight: max difference {fold_gap:.1e}")

# Equilibrium: total collision rate and vanishing current.
count = 8
res = measure(count, (LIGHT, HEAVY), 1.0, 1.0, 30000.0, 11)
mu = LIGHT * HEAVY / (LIGHT + HEAVY)
pair_rate = math.sqrt(1.0 / (2 * math.pi * mu))
theory = ((count - 1) * pair_rate + math.sqrt(1 / (2 * math.pi * LIGHT))
          + math.sqrt(1 / (2 * math.pi * HEAVY)))
rate, rate_err = res["rate"]
assert abs(rate - theory) < 5 * rate_err and rate_err < 0.02 * theory
assert abs(res["J"][0]) < 5 * res["J"][1]
print(f"equilibrium T = 1, N = {count}: rate per pair, formula "
      f"{pair_rate:.4f}")
print(f"  total hit rate {rate:.3f} +- {rate_err:.3f}, formula {theory:.3f}")
print(f"  current {res['J'][0]:.4f} +- {res['J'][1]:.4f}")

# Equal masses between unequal walls: length-independent current.
ballistic = (math.sqrt(2 / math.pi) * math.sqrt(T_HOT * T_COLD)
             * (math.sqrt(T_HOT) - math.sqrt(T_COLD)))
print(f"equal masses 1, ballistic current formula {ballistic:.4f}")
for count, duration in ((8, 20000.0), (32, 12000.0)):
    J, err = measure(count, (1.0, 1.0), T_HOT, T_COLD, duration, 21 + count)["J"]
    assert abs(J - ballistic) < 5 * err and err < 0.06 * ballistic
    print(f"  N = {count}: simulated current {J:.4f} +- {err:.4f}")

# Length scan with alternating masses.
print("alternating masses, N = L: current J, K = J L/(T_hot - T_cold)")
sizes, K, K_err = [], [], []
for count, duration in ((16, 20000.0), (32, 18000.0),
                        (64, 16000.0), (128, 14000.0)):
    res = measure(count, (LIGHT, HEAVY), T_HOT, T_COLD, duration, 100 + count)
    J, err = res["J"]
    scale = count / (T_HOT - T_COLD)
    sizes.append(count)
    K.append(J * scale)
    K_err.append(err * scale)
    lost = 1 - (res["first"][0] - res["last"][0]) / (T_HOT - T_COLD)
    lost_err = math.hypot(res["first"][1], res["last"][1]) / (T_HOT - T_COLD)
    print(f"N = {count}: J {J:.4f} +- {err:.4f}, K {K[-1]:.3f} +- "
          f"{K_err[-1]:.3f}, measured time {duration:g}")
    print(f"  hits {res['hits']}, discarded share {res['stale']:.3f}, "
          f"final heap {res['heap']}, ledger error {res['imbalance']:.1e}")
    print(f"  end-particle temperatures {res['first'][0]:.2f}, "
          f"{res['last'][0]:.2f}; share lost up to end particles {lost:.2f} +- "
          f"{lost_err:.2f}")
    print(f"  heat in at hot wall {res['heat_in']:.4f}, "
          f"out at cold wall {res['heat_out']:.4f}")

K, K_err = np.array(K), np.array(K_err)
for i in range(len(sizes) - 1):
    local = math.log(K[i + 1] / K[i]) / math.log(sizes[i + 1] / sizes[i])
    local_err = (math.hypot(K_err[i] / K[i], K_err[i + 1] / K[i + 1])
                 / math.log(sizes[i + 1] / sizes[i]))
    print(f"local power of K, N {sizes[i]} to {sizes[i + 1]}: "
          f"{local:.2f} +- {local_err:.2f}")
coef, cov = np.polyfit(np.log(sizes), np.log(K), 1, w=K / K_err,
                       cov="unscaled")
power, power_err = coef[0], math.sqrt(cov[0, 0])
assert power > 3 * power_err                  # K not constant in this window
assert power < 1 - 3 * power_err              # not ballistic either
print(f"fitted power of K in L: {power:.3f} +- {power_err:.3f}")
print(f"fitted power of J in L: {power - 1:.3f} +- {power_err:.3f}")
print("every check passed")
```

Output:

```
All numbers in reduced units (k_B = light mass = spacing = 1)
masses 1, 3; wall temperatures 2, 0.5
3-particle demo: x = 1, 2.5, 3.5; v = 2, -1, -2; box length 4
  due times before: pair 1-2 0.500, pair 2-3 1.000
  after first hit: v1 -2.500, v2 0.500, energy passed right -1.125
  new due times: wall-1 1.300, pair 2-3 0.700
heap vs full scan, 12 particles, time 300: 1598 hits, max position difference 8.9e-13
  relative energy drift 2.7e-15, largest separation at a hit 6.7e-14
stale events executed, 1000 hits: energy drift 1.2e-15, largest separation 135.01
equal masses vs folded free flight: max difference 4.6e-13
equilibrium T = 1, N = 8: rate per pair, formula 0.4607
  total hit rate 3.855 +- 0.018, formula 3.854
  current -0.0006 +- 0.0032
equal masses 1, ballistic current formula 0.5642
  N = 8: simulated current 0.5635 +- 0.0077
  N = 32: simulated current 0.5502 +- 0.0118
alternating masses, N = L: current J, K = J L/(T_hot - T_cold)
N = 16: J 0.1475 +- 0.0062, K 1.573 +- 0.066, measured time 20000
  hits 189235, discarded share 0.314, final heap 51, ledger error 4.1e-11
  end-particle temperatures 1.99, 0.65; share lost up to end particles 0.11 +- 0.03
  heat in at hot wall 0.1475, out at cold wall 0.1475
N = 32: J 0.1082 +- 0.0058, K 2.308 +- 0.123, measured time 18000
  hits 340607, discarded share 0.324, final heap 99, ledger error 2.6e-11
  end-particle temperatures 1.99, 0.58; share lost up to end particles 0.06 +- 0.04
  heat in at hot wall 0.1082, out at cold wall 0.1084
N = 64: J 0.0732 +- 0.0043, K 3.121 +- 0.183, measured time 16000
  hits 607742, discarded share 0.329, final heap 208, ledger error 1.0e-11
  end-particle temperatures 1.90, 0.59; share lost up to end particles 0.13 +- 0.03
  heat in at hot wall 0.0729, out at cold wall 0.0733
N = 128: J 0.0461 +- 0.0030, K 3.932 +- 0.257, measured time 14000
  hits 1070785, discarded share 0.331, final heap 423, ledger error 8.9e-12
  end-particle temperatures 2.00, 0.54; share lost up to end particles 0.02 +- 0.04
  heat in at hot wall 0.0450, out at cold wall 0.0465
local power of K, N 16 to 32: 0.55 +- 0.10
local power of K, N 32 to 64: 0.44 +- 0.11
local power of K, N 64 to 128: 0.33 +- 0.13
fitted power of K in L: 0.453 +- 0.034
fitted power of J in L: -0.547 +- 0.034
every check passed
```
